# Spiral growth rate at the characteristic supersaturation: a program that tests the result

```python
"""
Result under test: the Burton-Cabrera-Frank (BCF) spiral growth law
    R(s) = C (s^2/s1) tanh(s1/s)
has the large-s asymptote C s, and R(s1)/(C s1) = tanh(1) = 0.76.
Symbols: s supersaturation P/Pe - 1; s1 characteristic supersaturation;
C = (molecular volume)*(equilibrium flux); xs adatom diffusion length;
lam step spacing; u = lam/(2 xs); rc critical radius; beta step line tension;
K = lam/rc spiral spacing prefactor; capture = share of the net arriving
flux that reaches the steps. Lengths in nm, energies in eV, times in s.
Material inputs are rough typical values for vapour growth on NaCl(001).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import i0


def terrace_capture(u, attach=0.0, cells=4000):
    """Finite-volume solution of c'' - c + 1 = 0 on a terrace of width 2u.
    Lengths are in units of xs; attach is the attachment length D/k."""
    width = 2.0 * u
    dx = width / cells
    edge = 1.0 / (dx / 2 + attach)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -1 / dx
    bands[2, :-1] = -1 / dx
    bands[1] = 2 / dx + dx
    bands[1, [0, -1]] = 1 / dx + edge + dx
    c = solve_banded((1, 1), bands, np.full(cells, dx))
    return edge * (c[0] + c[-1]) / width


def disc_centre(radius, cells=2000):
    """Relative excess at the centre of a disc bounded by an ideal step."""
    dr = radius / cells
    faces = np.arange(cells + 1) * dr
    area = (faces[1:]**2 - faces[:-1]**2) / 2
    link = faces / dr
    link[-1] *= 2
    bands = np.zeros((3, cells))
    bands[0, 1:] = -link[1:-1]
    bands[2, :-1] = -link[1:-1]
    bands[1] = link[:-1] + link[1:] + area
    return solve_banded((1, 1), bands, area)[0]


def spiral_runs_high(omega):
    """Integrate the rotating-spiral shape, psi = r dtheta/dr, with rc = 1
    and straight-step speed 1; True if psi leaves the spiral upwards."""
    def slope(r, y):
        p = y[0]
        return [(1 + p * p) * (np.sqrt(1 + p * p) - omega * r - p / r)]

    def high(r, y):
        return y[0] - omega * r - 3

    def low(r, y):
        return y[0]
    high.terminal = low.terminal = True
    low.direction = -1
    run = solve_ivp(slope, (1e-3, 60), [5e-4], method="DOP853",
                    events=(high, low), rtol=1e-9, atol=1e-11)
    assert run.status == 1
    return len(run.t_events[0]) > 0


# Spiral spacing prefactor from the shape equation
w_low, w_high = 0.2, 0.5
assert spiral_runs_high(w_low) and not spiral_runs_high(w_high)
for _ in range(32):
    w_mid = (w_low + w_high) / 2
    if spiral_runs_high(w_mid):
        w_low = w_mid
    else:
        w_high = w_mid
omega = (w_low + w_high) / 2
K = 2 * np.pi / omega
assert abs(K - 19) < 0.2

# Rough inputs
T = 700.0
h = 0.28
beta = 0.20
xs = 100.0
Pe_torr = 1e-6
molar_mass = 58.44
heat = 2.2
attach_ratio = 0.1
coverage = 0.01

kT = sc.k * T / sc.e
a_s = 2 * h**2
volume = h * a_s
mass = molar_mass * sc.atomic_mass
flux_eq = Pe_torr * sc.torr / np.sqrt(2 * np.pi * mass * sc.k * T) * 1e-18
C = volume * flux_eq * 3600
s1 = K * a_s * beta / (2 * kT * xs)


def bcf(s):
    return C * s**2 / s1 * np.tanh(s1 / s)


def grid_rate(s):
    """Rate from the numerically solved terrace with the spiral spacing."""
    spacing = K * a_s * beta / (kT * s)
    return C * s * terrace_capture(spacing / (2 * xs))


# Law against the solved terrace, over both regimes
for factor in (0.1, 0.3, 1.0, 3.0, 10.0):
    assert abs(grid_rate(factor * s1) / bcf(factor * s1) - 1) < 1e-4

# Large-s line and small-s parabola, taken from the solved terrace
R50, R100 = grid_rate(50 * s1), grid_rate(100 * s1)
line_slope = (R100 - R50) / (50 * s1)
line_cut = R50 - line_slope * 50 * s1
assert abs(line_slope / C - 1) < 1e-3
assert abs(line_cut) / (C * s1) < 0.02
s_small = 0.05 * s1
parabola = grid_rate(s_small) / s_small**2
assert abs(parabola * s1 / C - 1) < 1e-3

# Main result: solved rate at s1 over the extracted line and parabola
ratio_line = grid_rate(s1) / (line_slope * s1)
ratio_parabola = grid_rate(s1) / (parabola * s1**2)
assert abs(ratio_line - np.tanh(1)) < 1e-3
assert abs(ratio_parabola - np.tanh(1)) < 1e-3

# Critical radius from the maximum of the island free energy
dmu = kT * np.log1p(s1)
island = minimize_scalar(
    lambda r: -(2 * np.pi * r * beta - np.pi * r**2 * dmu / a_s),
    bounds=(0.1, 100), method="bounded", options={"xatol": 1e-8})
rc_log = a_s * beta / dmu
assert abs(island.x / rc_log - 1) < 1e-5
barrier1 = -island.fun / kT
assert abs(barrier1 * kT / (np.pi * beta**2 * a_s / dmu) - 1) < 1e-6
barrier5 = np.pi * beta**2 * a_s / (kT * np.log1p(5 * s1)) / kT

# Example values
rc = a_s * beta / (kT * s1)
lam = K * rc
speed = 2 * a_s * flux_eq * s1 * xs * np.tanh(lam / (2 * xs))
assert abs(h * speed / lam * 3600 / grid_rate(s1) - 1) < 1e-4
s95 = brentq(lambda f: f * np.tanh(1 / f) - 0.95, 1, 10)
assert abs(terrace_capture(1 / s95) - 0.95) < 1e-4

# Neglected effects
ratio_log = terrace_capture(s1 / np.log1p(s1))
assert abs(disc_centre(2.0) - (1 - 1 / i0(2.0))) < 1e-4
u_dep = brentq(lambda u: u * (1 - 1 / i0(2 * u)) - 1, 0.5, 5)
ratio_dep = terrace_capture(u_dep)
ratio_attach = terrace_capture(1.0, attach_ratio)
assert abs(ratio_attach
           - np.tanh(1) / (1 + attach_ratio * np.tanh(1))) < 1e-4
peclet = 2 * coverage * s1 * np.tanh(1)
drift = heat / (kT * T)
s1_arch = s1 * 4 * np.pi / K

print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"Step height h: {h:.2f} nm")
print(f"Area per molecule in a layer: {a_s:.4f} nm^2")
print(f"Molecular volume: {volume:.4f} nm^3")
print(f"Line tension: {beta:.2f} eV/nm")
print(f"Diffusion length xs: {xs:.0f} nm")
print(f"Equilibrium pressure: {Pe_torr:.1e} Torr")
print(f"Molar mass: {molar_mass:.2f} g/mol")
print(f"Equilibrium flux: {flux_eq:.3f} per nm^2 per s")
print(f"Spiral rotation rate: {omega:.5f} v_inf/rc")
print(f"Spacing prefactor K: {K:.3f}; Archimedean 4 pi: {4*np.pi:.3f}")
print(f"Characteristic supersaturation s1: {s1:.4f} (no unit)")
print(f"Pressure at s1: {Pe_torr*(1+s1):.4e} Torr")
print(f"Critical radius at s1 (linearized): {rc:.2f} nm")
print(f"Step spacing at s1: {lam:.1f} nm")
print(f"Step speed at s1: {speed:.3f} nm/s")
print(f"Time per layer at s1: {lam/speed:.1f} s")
print(f"Slope C: {C:.2f} nm/h per unit supersaturation")
print(f"Linear asymptote at s1: {C*s1:.3f} nm/h")
print(f"BCF rate at s1: {bcf(s1):.3f} nm/h = {bcf(s1)/3600:.5f} nm/s")
print(f"tanh(1): {np.tanh(1):.6f}")
print(f"Grid rate / extracted line at s1: {ratio_line:.5f}")
print(f"Grid rate / extracted parabola at s1: {ratio_parabola:.5f}")
print(f"Extracted line slope / C: {line_slope/C:.6f}")
print(f"Extracted line intercept / (C s1): {line_cut/(C*s1):.5f}")
print("s/s1 | s | BCF rate (nm/h) | line (nm/h) | ratio")
for f in (0.2, 0.5, 1.0, 2.0, 5.0):
    s = f * s1
    print(f"{f:.1f} | {s:.4f} | {bcf(s):.3f} | {C*s:.3f} | "
          f"{bcf(s)/(C*s):.4f}")
print(f"95 percent of line reached at s/s1: {s95:.3f}; s: {s95*s1:.4f}")
print("Neglected effects at s1:")
print(f"Ratio with full logarithm, K fixed: {ratio_log:.4f}")
print(f"Critical radius with full logarithm: {rc_log:.2f} nm")
print(f"Centre excess in disc of radius 2 xs: {disc_centre(2.0):.4f}")
print(f"Centre depletion, spacing/(2 xs): {u_dep:.4f}")
print(f"Ratio with centre depletion alone (crude): {ratio_dep:.4f}")
print(f"Attachment length / xs assumed: {attach_ratio:.2f}")
print(f"Ratio with slow attachment: {ratio_attach:.4f}")
print(f"Adatom coverage assumed as ceiling: {coverage:.2f}")
print(f"Step motion number v xs/D at that coverage: {peclet:.2e}")
print(f"Island barrier far from any step at s1: {barrier1:.1f} kT")
print(f"Island barrier far from any step at 5 s1: {barrier5:.1f} kT")
print(f"Heat of sublimation (rough): {heat:.1f} eV")
print(f"Relative change of Pe per kelvin: {drift:.4f} per K")
print(f"Temperature error equal to s1: {s1/drift:.2f} K")
print(f"s1 if prefactor were 4 pi: {s1_arch:.4f} (no unit)")
print("checks complete")
```

Running it gives:

```
Temperature: 700 K; kT: 0.0603 eV
Step height h: 0.28 nm
Area per molecule in a layer: 0.1568 nm^2
Molecular volume: 0.0439 nm^3
Line tension: 0.20 eV/nm
Diffusion length xs: 100 nm
Equilibrium pressure: 1.0e-06 Torr
Molar mass: 58.44 g/mol
Equilibrium flux: 1.737 per nm^2 per s
Spiral rotation rate: 0.33096 v_inf/rc
Spacing prefactor K: 18.985; Archimedean 4 pi: 12.566
Characteristic supersaturation s1: 0.0493 (no unit)
Pressure at s1: 1.0493e-06 Torr
Critical radius at s1 (linearized): 10.53 nm
Step spacing at s1: 200.0 nm
Step speed at s1: 2.047 nm/s
Time per layer at s1: 97.7 s
Slope C: 274.50 nm/h per unit supersaturation
Linear asymptote at s1: 13.547 nm/h
BCF rate at s1: 10.317 nm/h = 0.00287 nm/s
tanh(1): 0.761594
Grid rate / extracted line at s1: 0.76154
Grid rate / extracted parabola at s1: 0.76160
Extracted line slope / C: 1.000067
Extracted line intercept / (C s1): -0.01000
s/s1 | s | BCF rate (nm/h) | line (nm/h) | ratio
0.2 | 0.0099 | 0.542 | 2.709 | 0.2000
0.5 | 0.0247 | 3.265 | 6.773 | 0.4820
1.0 | 0.0493 | 10.317 | 13.547 | 0.7616
2.0 | 0.0987 | 25.041 | 27.093 | 0.9242
5.0 | 0.2467 | 66.844 | 67.733 | 0.9869
95 percent of line reached at s/s1: 2.503; s: 0.1235
Neglected effects at s1:
Ratio with full logarithm, K fixed: 0.7532
Critical radius with full logarithm: 10.79 nm
Centre excess in disc of radius 2 xs: 0.5613
Centre depletion, spacing/(2 xs): 1.3511
Ratio with centre depletion alone (crude): 0.6471
Attachment length / xs assumed: 0.10
Ratio with slow attachment: 0.7077
Adatom coverage assumed as ceiling: 0.01
Step motion number v xs/D at that coverage: 7.52e-04
Island barrier far from any step at s1: 112.4 kT
Island barrier far from any step at 5 s1: 24.6 kT
Heat of sublimation (rough): 2.2 eV
Relative change of Pe per kelvin: 0.0521 per K
Temperature error equal to s1: 0.95 K
s1 if prefactor were 4 pi: 0.0327 (no unit)
checks complete
```
